# When Polarization Condenses at a Rotation Antiphase Boundary Before the Bulk

## The situation

In many perovskite oxides the oxygen octahedra rotate below some temperature. Two domains may carry opposite rotations. If the rotation keeps its axis, it passes through zero across the antiphase boundary between them. If rotation opposes polarization, the boundary is a strip where this opposition is lifted. A polarization confined to the strip gains from this but pays gradient energy. We ask whether the strip becomes polar while the domains are still nonpolar, and under what condition.

The coupling is biquadratic, so it has no term linear in the polarization, such as the one by which the primary order induces polarization in an improper ferroelectric. The polarization has its own instability, which the rotation shifts.

## Model and conventions

Let $\phi$ be a single rotation component (an angle in radians), $x$ the wall normal, and $P$ a polarization component parallel to the wall. In Gaussian units the free energy density is

$$f=\frac a2\phi^2+\frac b4\phi^4+\frac g2\phi'^2+\frac\alpha2P^2+\frac\beta4P^4+\frac\kappa2P'^2+\frac\gamma2\phi^2P^2 ,$$

with $a<0$ and $b,g,\beta,\kappa,\gamma>0$. A positive $\gamma$ means repulsion. Above its own instability and without rotation, $1/\alpha$ is the susceptibility.

Three assumptions enter here.

- $P$ lies in the wall plane and depends on $x$ only, so $\nabla\cdot\mathbf P=0$ and there is no depolarizing field.
- Strains parallel to the wall are held fixed. The normal strain adjusts locally to $\phi^2$ and $P^2$; eliminating it changes $b,\beta,\gamma$ and, if the fixed parallel strain is not zero, adds constants to $a$ and $\alpha$.
- The treatment is mean field.

## The bare wall

With $P=0$ the Euler equation is $g\phi''=a\phi+b\phi^3$. Far away $\phi=\pm\phi_0$ with $\phi_0^2=|a|/b$. Try $\phi=\phi_0t$, where $t=\tanh(x/w)$. Since $t'=(1-t^2)/w$, we have $t''=-2t(1-t^2)/w^2$, and the equation becomes

$$-\frac{2g}{w^2}(t-t^3)=a\,t+b\phi_0^2t^3=-|a|(t-t^3),\qquad w^2=\frac{2g}{|a|}.$$

The product $\phi_0^2w^2=2g/b$ does not contain $a$. If temperature enters through $a$ and $\alpha$ alone, this product is constant.

## The Pöschl–Teller problem

To second order in $P$, the energy per area is $\frac12\int P\,HP\,dx$. With $\tanh^2=1-\mathrm{sech}^2$,

$$H=-\kappa\frac{d^2}{dx^2}+\alpha+\gamma\phi_0^2-\gamma\phi_0^2\,\mathrm{sech}^2\frac xw .$$

The wall is unstable when the lowest eigenvalue $\lambda_0$ of $H$ is negative. Define $s>0$ by

$$s(s+1)=\frac{\gamma\phi_0^2w^2}{\kappa}=\frac{2\gamma g}{b\kappa}.$$

Let $u=(s/w)\tanh(x/w)$, $D=d/dx+u$ and $D^\dagger=-d/dx+u$. Acting on a function $\psi$,

$$D^\dagger D\psi=-\psi''-(u\psi)'+u\psi'+u^2\psi=-\psi''+(u^2-u')\psi .$$

Here $u'=(s/w^2)\,\mathrm{sech}^2(x/w)$ and $u^2=(s^2/w^2)[1-\mathrm{sech}^2(x/w)]$, so

$$\kappa D^\dagger D=-\kappa\frac{d^2}{dx^2}+\frac{\kappa s^2}{w^2}-\frac{\kappa s(s+1)}{w^2}\mathrm{sech}^2\frac xw .$$

The last coefficient is $\gamma\phi_0^2$. Therefore

$$H=\kappa D^\dagger D+\alpha+\gamma\phi_0^2-\frac{\kappa s^2}{w^2}=\kappa D^\dagger D+\alpha+\frac{\kappa s}{w^2}.$$

Since $\int\psi D^\dagger D\psi\,dx=\int(D\psi)^2dx\ge0$, no eigenvalue lies below $\alpha+\kappa s/w^2$. The value is reached if $D\psi=0$, that is $\psi'=-(s/w)\tanh(x/w)\,\psi$, whose solution $\psi=\mathrm{sech}^s(x/w)$ is normalizable. Using $\kappa/w^2=\gamma\phi_0^2/[s(s+1)]$,

$$\lambda_0=\alpha+\frac{\gamma\phi_0^2}{s+1},\qquad \boxed{\alpha_w=-\frac{\gamma\phi_0^2}{s+1}} .$$

In the domains the same quadratic form gives $\alpha+\gamma\phi_0^2$, which vanishes at the lower value $-\gamma\phi_0^2$. The wall mode thus feels the repulsion reduced by the factor $1/(s+1)$.

**Two limits.** For $s\ll1$ the mode, of decay length $w/s$, extends far beyond the wall. Then $s\approx\gamma\phi_0^2w^2/\kappa$ and $\alpha_w\approx-\gamma\phi_0^2(1-s)$, so the wall barely precedes the local bulk instability. For $s\gg1$ the mode sits at the bottom of the well, where the potential is $\gamma\phi_0^2x^2/w^2$. Then $s\approx\phi_0w\sqrt{\gamma/\kappa}$ and $\alpha_w\approx-\sqrt{\kappa\gamma}\,\phi_0/w$, which is minus the zero-point value of this parabola.

## The bulk may jump first

Comparing two linear instabilities is not enough, because the bulk can leave the rotated state discontinuously. Put $Y=P^2$ and minimize the uniform energy over $\phi^2\ge0$ at fixed $Y$. As long as $\gamma Y<|a|$, the minimum is at $\phi^2=\phi_0^2-\gamma Y/b$. Relative to the rotated state the energy is

$$\Delta f=\tfrac12(\alpha+\gamma\phi_0^2)Y+\tfrac14\Big(\beta-\frac{\gamma^2}{b}\Big)Y^2 .$$

For larger $Y$ the rotation is zero and $\Delta f=a^2/4b+\alpha Y/2+\beta Y^2/4$. The slope in $Y$ is continuous where the pieces meet.

If $\gamma^2<b\beta$, both pieces are convex, and $Y=0$ remains the minimum until $\alpha=-\gamma\phi_0^2$. If $\gamma^2>b\beta$, the first piece is concave, and the competitor is the unrotated polar state $Y=-\alpha/\beta$. Its energy equals that of the rotated state when $\alpha^2/4\beta=a^2/4b$, so at $\alpha=-\phi_0^2\sqrt{b\beta}$. Together,

$$\alpha_{\rm bulk}=-\phi_0^2\min\!\big(\gamma,\sqrt{b\beta}\big).$$

As $\alpha$ is lowered at fixed $a$, the wall comes first if $\alpha_w>\alpha_{\rm bulk}$, which means

$$\boxed{\frac{\gamma}{\sqrt{b\beta}}<s+1 .}$$

A numerical case shows the switch. Take $a=-1.3$, $b=0.7$, $g=0.9$, $\kappa=0.5$, $\gamma=0.8$ in arbitrary consistent units, so $s=1.589$. Diagonalizing $H$ on a grid gives $\alpha_w=-0.574$. Minimizing the uniform energy by a scan gives bulk transitions at $-1.486$, $-0.991$ and $-0.481$ for $\gamma/\sqrt{b\beta}=0.6$, $1.5$ and $3.089$. The wall leads in the first two cases. In the third, where the ratio exceeds $s+1=2.589$, the bulk leads.

## The polar wall just past threshold

Write $z=x/w$, $S=\mathrm{sech}\,z$, $t=\tanh z$. Set $P=AS^s$ and $\phi=\phi_0t+\delta\phi$, with $\delta\phi$ of order $A^2$. Corrections to the shape of $P$ affect the energy only beyond order $A^4$. Expanding the rotation energy about the bare wall gives the operator

$$-g\frac{d^2}{dx^2}+a+3b\phi_0^2t^2=\frac g{w^2}M,\qquad M=-\frac{d^2}{dz^2}+4-6S^2,$$

where $|a|=2g/w^2$ was used. Minimizing over $\delta\phi$ gives

$$M\,\delta\phi=-K\,t\,S^{2s},\qquad K=\frac{\gamma\phi_0A^2w^2}{g}.$$

Displacing the wall costs nothing, so $MS^2=0$. Put $\delta\phi=S^2v$; then $M(S^2v)=-S^{-2}(S^4v')'$, where primes on $v$ mean $d/dz$. Hence

$$(S^4v')'=K\,t\,S^{2s+2},\qquad S^4v'=-\frac{K}{2(s+1)}S^{2s+2},$$

because $(S^{2s+2})'=-2(s+1)tS^{2s+2}$. An added constant would make $\delta\phi$ grow at infinity. Keeping the wall centred requires $v(0)=0$, so

$$\delta\phi=-\frac{K}{2(s+1)}\,S^2\int_0^z\mathrm{sech}^{2s-2}z'\,dz' .$$

For $z>0$ this is negative: polarization suppresses the rotation beside the wall centre and widens the nearly unrotated strip.

At the minimum over $\delta\phi$, the quadratic term is minus half the coupling term. What remains is half the coupling term,

$$\frac{\gamma\phi_0A^2w}2\int tS^{2s+2}v\,dz=\frac{\gamma\phi_0A^2w}{4(s+1)}\int S^{2s+2}v'\,dz=-\frac{\gamma\phi_0A^2wK}{8(s+1)^2}\int S^{4s}dz ,$$

after integration by parts. Insert $K$ and $\phi_0^2w^2/g=2/b$. With $J=\int S^{2s}dz$ and $I=\int S^{4s}dz$, the energy per area relative to the bare wall is

$$F=w\Big[\frac{\lambda_0J}{2}A^2+\frac{\beta_{\rm eff}I}{4}A^4\Big],\qquad \beta_{\rm eff}=\beta-\frac{\gamma^2}{b(s+1)^2}.$$

For $\beta_{\rm eff}>0$ and $\lambda_0<0$ the minimum is at

$$A^2=-\frac{\lambda_0J}{\beta_{\rm eff}I},\qquad F=-\frac{w\lambda_0^2J^2}{4\beta_{\rm eff}I}.$$

The requirement $\beta_{\rm eff}>0$ is again $\gamma/\sqrt{b\beta}<s+1$. The reduced repulsion $\gamma/(s+1)$ enters the quartic term just as it enters the threshold.

For the coefficients above with $\gamma/\sqrt{b\beta}=1.3$, the full two-field equations were solved with $\alpha$ 1% beyond threshold. The ratio of the numerical $A^2$ to the formula was 0.9999 on the grid used; the last digit reflects the grid shift of the threshold, and the converged ratio is 1.0001. Using $\beta$ in place of $\beta_{\rm eff}$ would have made the formula about 25% too small.

## No earlier jump at the wall

A small-amplitude expansion cannot exclude a distant polar wall state of lower energy. An exact bound can. Let $\beta_c=\gamma^2/[b(s+1)^2]$ and define

$$W=c\Big(\phi_0^2\phi-\frac{\phi^3}3\Big)-d\,\phi P^2,\qquad c=\sqrt{\frac{bg}2},\quad d=\sqrt{\frac{\beta_cg}2}.$$

Its derivatives are $W_\phi=c(\phi_0^2-\phi^2)-dP^2$ and $W_P=-2d\phi P$. Therefore

$$\frac{W_\phi^2}{2g}+\frac{W_P^2}{2\kappa}=\frac{c^2}{2g}(\phi_0^2-\phi^2)^2-\frac{cd}g(\phi_0^2-\phi^2)P^2+\frac{d^2}{2g}P^4+\frac{2d^2}\kappa\phi^2P^2 .$$

The coefficients are as follows.

- $c^2/2g=b/4$ and $d^2/2g=\beta_c/4$.
- $cd/g=\sqrt{b\beta_c}/2=\gamma/[2(s+1)]$, so the $P^2$ term is $\alpha_wP^2/2$.
- $2d^2/\kappa=\beta_cg/\kappa=\gamma s/[2(s+1)]$, by $\gamma g/(b\kappa)=s(s+1)/2$. Added to $cd/g$ it gives $\gamma/2$ for $\phi^2P^2$.

The sum is the potential energy density, measured from the rotated bulk, at $\alpha=\alpha_w$ and $\beta=\beta_c$. Completing squares, the energy of any wall there is

$$E=\int\Big[\frac{(g\phi'-W_\phi)^2}{2g}+\frac{(\kappa P'-W_P)^2}{2\kappa}\Big]dx+\int\frac{dW}{dx}dx\ \ge\ W(\phi_0,0)-W(-\phi_0,0)=\frac43c\,\phi_0^3 .$$

The bare wall attains the bound: with $P=0$ the condition is $g\phi'=c(\phi_0^2-\phi^2)$, solved by the tanh profile since $c\phi_0/g=1/w$.

For other $\alpha\ge\alpha_w$ and $\beta\ge\beta_c$ the energy gains the terms $(\alpha-\alpha_w)P^2/2+(\beta-\beta_c)P^4/4\ge0$, which vanish for the bare wall. The bare wall is therefore the global minimum, within this one-dimensional model, all the way down to $\alpha_w$. For $\beta>\beta_c$ any polar wall costs strictly more at $\alpha_w$, and below $\alpha_w$ the small-amplitude solution grows continuously from zero.

At $\beta=\beta_c$, $\alpha=\alpha_w$, polar walls of finite amplitude are degenerate with the bare one. Integrating $g\phi'=W_\phi$, $\kappa P'=W_P$ from $\phi=0$, $P^2=c\phi_0^2/2d$, for the same coefficients, gave a polar wall whose energy was 0.99999 times the bare value.

## Cooling

Let $a=a_0(T-T_a)$ and $\alpha=\alpha_0(T-T_0)$ with $T_0<T_a$. Since $s$ is constant, the threshold is linear in $T$:

$$\alpha_0(T-T_0)+r(T_a-T)=0,\qquad r=\frac{\gamma a_0}{b(s+1)},\qquad T_w=\frac{\alpha_0T_0-rT_a}{\alpha_0-r}.$$

The left side is positive at $T_a$ and equals $rT_a-\alpha_0T_0$ at $T=0$. A crossing above 0 K therefore requires $r<\alpha_0T_0/T_a$. The local bulk instability follows on replacing $r$ by $r_b=\gamma a_0/b$. If $r<\alpha_0T_0/T_a<r_b$ and $\gamma^2<b\beta$, the walls become polar while the bulk stays nonpolar down to absolute zero, in this classical model.

## A worked example

The parameters are round numbers, roughly in the regime of rotated perovskite oxides: $T_a=300$ K, $T_0=150$ K, Curie constant $8\times10^4$ K, $a_0=2.5\times10^8$ erg cm$^{-3}$K$^{-1}$, $b=10^{13}$ erg/cm³, $g=5\times10^{-4}$ erg/cm, $\kappa=1.5\times10^{-16}$ cm², $\beta=6\times10^{-12}$ cm³/erg, $\gamma=2$.

In Gaussian units the permittivity is approximately $4\pi/\alpha$, so $\alpha_0=4\pi/(8\times10^4\,{\rm K})=1.571\times10^{-4}$ K$^{-1}$. Next,

$$s(s+1)=\frac{2(2)(5\times10^{-4})}{10^{13}(1.5\times10^{-16})}=1.333,\qquad s=0.758 .$$

The ratio $\gamma/\sqrt{b\beta}=0.258$ is below 1, so both transitions are continuous and the wall leads. With $r_b=5.00\times10^{-5}$ K$^{-1}$ and $r=r_b/1.758=2.84\times10^{-5}$ K$^{-1}$,

$$T_w=\frac{0.02356-0.00853}{1.286\times10^{-4}}\,{\rm K}\approx117\ {\rm K},\qquad T_{\rm bulk}=\frac{0.02356-0.01500}{1.071\times10^{-4}}\,{\rm K}\approx80\ {\rm K}.$$

Only the wall is polar in the 37 K between them. At $T_w$ the tilt is 3.9° and $w=1.48$ nm.

At 100 K, $\alpha=-0.00785$ and $\alpha_w=-0.00569$, so $\lambda_0=-0.00217$ before rounding of the terms. With $J=2.379$, $I=1.561$ and $\beta_{\rm eff}=5.87\times10^{-12}$ cm³/erg, the threshold formula gives a peak polarization of 7.9 µC/cm². The full solution gives 7.8 µC/cm², or $2.35\times10^4$ statC/cm²; halving the grid step changes it by less than one part in $10^5$.

The full width at half maximum is 5.2 nm, against 4.4 nm for the linear mode $\mathrm{sech}^s(x/w)$. Part of the difference is visible in the tails, which decay over $\sqrt{\kappa/(\alpha+\gamma\phi_0^2)}$. This length equals $w/s$ at threshold and grows as $\alpha$ falls: at 100 K it is 2.6 nm, while $w/s=1.9$ nm. The polar wall lies 0.113 erg/cm² below the bare wall energy of 23.6 erg/cm²; the threshold formula gives a gain of 0.103.

Doubling $\gamma$ to 4, with all else fixed, gives $s=1.208$ and $T_w\approx89$ K. Now $r_b=1.0\times10^{-4}$ K$^{-1}$ exceeds $\alpha_0T_0/T_a=7.9\times10^{-5}$ K$^{-1}$, and $\gamma/\sqrt{b\beta}=0.52$. The bulk never becomes polar, but the wall does.

## What the model leaves out

Tilts of a few degrees, walls a few nanometres thick and Curie constants near $10^5$ K are roughly typical of such oxides. The computed temperatures belong to the model and are not observations. The estimates below use rough auxiliary values.

**Parallel strain.** This is the largest of the effects estimated here. A tilt $\phi_0$ contracts the lattice by about $\phi_0^2/2=0.0023$. With stiffness $3\times10^{12}$ dyn/cm² and electrostriction 0.05 m⁴/C², the corresponding stress shifts $\alpha$ by about 0.0076, more than $|\alpha_w|=0.0052$ at $T_w$. A constant shift of this size would move $T_w$ by some 60 K. If the strain instead follows $\phi_0^2$ on cooling, as in a crystal free to deform, the quartic coefficient of the rotation also drops, by about half the stiffness for each relaxed direction, and $\phi_0^2$ grows. With these rough values and one relaxed direction, $T_w$ then rises by nearly 50 K for one sign of the coupling. For the other sign the wall does not become polar at any temperature, but only narrowly: an electrostriction of 0.04 m⁴/C² brings the transition back at about 20 K. Two relaxed directions that both couple to $P$ raise the upward shift to about 80 K. A uniform strain shifts $\alpha$ equally in wall and domains, so at given $\phi_0$ the separation $\gamma\phi_0^2s/(s+1)=0.0039$ between the two local instabilities survives. Absolute temperatures are not predicted to better than these shifts.

**Fluctuations.** The wall is a two-dimensional system. Take Gaussian fluctuations of $A$ with wave numbers below $1/w$, ignore their dipolar fields, and set the correlation length to $\sqrt{\kappa/|\lambda_0|}=2.6$ nm, its value at 100 K. They then lower $T_w$ by about 3 K. The estimate grows logarithmically with the correlation length: taking that length at the shifted temperature itself gives 5 K, and a length of 10 nm gives 8 K. It fixes only the order of magnitude, several kelvin. Very close to the transition mean field fails.

**Quantum saturation.** Replacing $T$ by $\theta\coth(\theta/T)$ in both coefficients, with $\theta=40$ K and the constants $T_a$, $T_0$ left as they are, moves $T_w$ to about 112 K. If $T_a$ and $T_0$ are replaced in the same way, so that they remain the temperatures where the coefficients vanish, $T_w$ is 116 K, a shift of less than 1 K.

**Normal polarization.** A component along $x$ creates bound charge. With background permittivity 5 its stiffness is $4\pi/5$, about 480 times $|\alpha_w|$, so without screening charge it does not condense here. A flexoelectric coupling of 1 V would induce less than 0.01 µC/cm² of it.

**Discreteness and other components.** For the chosen $g$ the thickness $2w$ spans about eight cells of 0.39 nm, so the continuum description is reasonable, though pinning to the lattice is lost. The rotation gradient coefficient depends strongly on wall orientation. With $g$ some 25 times smaller, as is roughly the case for walls normal to the rotation axis in SrTiO₃, $2w$ is only 1.4 cells, $s=0.05$, and the window between wall and bulk shrinks to about 5 K. If the rotation vector can turn through another component instead of vanishing, the repulsion need not be lifted at the centre, and the tanh problem must be replaced. This is not a rare case. A second component $\phi_2$ with the same $a$, gradient coefficient $g_2$ and coupling $\gamma_{12}\phi^2\phi_2^2/2$ obeys the same Pöschl–Teller problem with $\alpha\to a$, $\kappa\to g_2$, $\gamma\to\gamma_{12}$. The tanh wall is stable against it only if $\gamma_{12}/b>s'+1$, where $s'(s'+1)=2\gamma_{12}g/(bg_2)$. For $g_2=g$ this means $\gamma_{12}>3b$, whereas the domains need only $\gamma_{12}>b$. Commonly used Landau coefficients of SrTiO₃ give $\gamma_{12}/b$ near 1.15 before strain is included, and a wall containing the rotation axis then develops a second component. The results above apply only to walls that satisfy this stability condition.

The numerical output below lists the main computed values.

## Values computed for the example and the checks

```
TEST tanh profile, largest relative error: 5.6e-06
TEST lowest level, largest relative error: 5.9e-05
TEST model: s = 1.589, alpha_w numeric = -0.5738
  gamma/sqrt(b beta) = 0.600: bulk goes at alpha = -1.4859
  gamma/sqrt(b beta) = 1.500: bulk goes at alpha = -0.9905
  gamma/sqrt(b beta) = 3.089: bulk goes at alpha = -0.4810
TEST A^2 numeric/formula at 2%, 1%: 1.0001, 0.9999
  extrapolated to threshold: 0.9998
TEST rotation response numeric/formula: 1.0071
TEST polar/bare wall energy at critical beta: 0.999989
TEST lowest of 300 trial walls / bare wall: 1.0004
INPUT Ta = 300 K, T0 = 150 K, Curie = 8.0e+04 K
INPUT a0 = 2.50e+08 erg/cm3/K, b = 1.0e+13 erg/cm3
INPUT g = 5.0e-04 erg/cm, kappa = 1.5e-16 cm2
INPUT beta = 6.0e-12 cm3/erg, gamma = 2.0
alpha0 = 4 pi/Curie = 1.5708e-04 1/K
s(s+1) = 1.3333, s = 0.7583
gamma/sqrt(b beta) = 0.2582
wall condenses at: formula 116.84 K, grid 116.84 K
bulk condenses at: 79.96 K; window 36.88 K
at wall threshold: tilt 3.88 deg, w 1.478 nm
at wall threshold: alpha_w = -0.00521
at wall threshold: gamma phi0^2 = 0.00916
at 100 K: tilt 4.05 deg, w 1.414 nm
at 100 K: alpha = -0.00785, alpha_w = -0.00569
at 100 K: lambda0 = -0.00217
J = 2.3794, I = 1.5608, beta_eff = 5.871e-12 cm3/erg
peak P, near-threshold formula: 7.91 uC/cm2
peak P, full solution: 7.83 uC/cm2 = 2.347e+04 statC/cm2
peak P, shift on halving the grid step: 6.5e-06
full width at half maximum of P: 5.24 nm
bare wall energy: 23.57 erg/cm2
energy gained by polar wall: 0.1130 erg/cm2
CASE 2 gamma = 4.0: s = 1.2078, wall at 89.22 K
CASE 2 grid: wall at 89.22 K; bulk nonpolar down to 0 K
ROUGH stiffness 3e+12 dyn/cm2, Q 0.05 m4/C2
ROUGH background eps 5, quantum scale 40 K
ROUGH cell 0.39 nm, flexocoupling 1 V
NEGLECTED parallel strain 0.00229: alpha shift 0.00764
  as a temperature shift of the wall: 59 K
NEGLECTED wall fluctuations lower T_wall by about 3.1 K
NEGLECTED quantum saturation: T_wall becomes 112.1 K
NEGLECTED normal P: depolarization/|alpha_w| = 483
NEGLECTED flexoelectric normal P: 0.0069 uC/cm2
NEGLECTED discreteness: 2w/cell = 7.6
```
